Fowler–Nordheim Prefactor from a Fermi Sea and Its Mass Ratio

Q: A metal gate faces an oxide in a strong field, and electrons tunnel into the oxide conduction band. I am told that the current carries the ratio of electrode mass to oxide tunnelling mass. Why should the electrode mass matter, if tunnelling takes place in the oxide?

A: Whether it does depends on what happens to the motion parallel to the interface, so I shall keep that motion explicit. Let x point into the oxide. The electrode is a parabolic band of mass m_e, filled at zero temperature up to E_F above its bottom. Energy E is measured from that bottom, and k_t is the wavevector along the interface. I take q > 0 and write J for the magnitude of the current density. The receiving states are empty.

Each volume d³k holds 2d³k/(2π)³ states per unit volume, the 2 being for spin. Each state brings velocity v_x = ħk_x/m_e to the interface and passes with probability T:

J = 2q/(2π)³ ∫ d²k_t ∫ dk_x v_x T, with k_x > 0 and E < E_F.

Since E = ħ²(k_x² + k_t²)/(2m_e), at fixed k_t we have dE = (ħ²k_x/m_e) dk_x = ħv_x dk_x. Therefore

J = q/(4π³ħ) ∫ d²k_t ∫ dE T(E, k_t).

The electrode mass has cancelled from the integrand: a heavier carrier is slower, but its states are denser in energy. The mass survives in the limits of integration and, through matching at the interface, in T.

Q: Then T must be written for the oxide. Which mass enters there?

A: Two may enter: m_ox for motion along the field and m_t for motion across it. Let φ be the height of the oxide band edge above the Fermi level at the interface. In a uniform field F the edge lies at E_F + φ − qFx. I assume that E and k_t are conserved. Under the barrier the normal wavevector is iκ, so

E = E_F + φ − qFx + ħ²k_t²/(2m_t) − ħ²κ²/(2m_ox).

Define the depth below the Fermi level and the transverse energy in the oxide,

h = E_F − E, s = ħ²k_t²/(2m_t), u = h + s.

Solving for κ gives

κ² = (2m_ox/ħ²)(φ + u − qFx).

Depth and transverse motion both raise the barrier, and they enter through their sum.

Q: And the transmission?

A: I use WKB with unit prefactor, T = exp(−2∫κ dx), and return to that prefactor below. The electron emerges at x = (φ+u)/(qF), which must lie inside the oxide. Because the integral of (w − qFx)^(1/2) from 0 to w/(qF) is 2w^(3/2)/(3qF),

T = exp[−β(φ+u)^(3/2)], β = 4√(2m_ox)/(3ħqF).

Q: You still have a three-dimensional integral. How does it become a simple power of F?

A: First, change from k_t to s. From ds = ħ²k_t dk_t/m_t,

d²k_t = 2πk_t dk_t = (2πm_t/ħ²) ds,

J = q m_t/(2π²ħ³) ∫∫ dh ds T(h+s).

Suppose for now that the sea is so deep that its bottom does not matter, and let h and s both run from 0 to infinity. For a given sum u, h can lie anywhere from 0 to u, a range of length u. Hence

J = q m_t/(2π²ħ³) ∫₀^∞ u T(u) du.

Second, expand the exponent about u = 0:

β(φ+u)^(3/2) = βφ^(3/2) + (3/2)βφ^(1/2) u + (3/8)βφ^(−1/2) u² + …

The coefficient of u defines an energy width d:

1/d = (3/2)βφ^(1/2) = 2√(2m_ox φ)/(ħqF).

In terms of d, the quadratic term is u²/(4φd). The important values of u are of order d, so this term is of order d/φ and is dropped when d ≪ φ. With ∫₀^∞ u e^(−u/d) du = d²,

J = q m_t d²/(2π²ħ³) · exp[−βφ^(3/2)].

Insert d² = ħ²q²F²/(8m_ox φ):

J = (m_t/m_ox) · q³F²/(16π²ħφ) · exp(−B/F),

B = 4√(2m_ox) φ^(3/2)/(3ħq).

One factor of F comes from the range of depths that emit, the other from the range of transverse energies.

Q: That is not what I was told. The numerator is m_t, an oxide mass, and not m_e.

A: The ratio m_e/m_ox needs one more assumption. Write E_x = ħ²k_x²/(2m_e) for the normal energy in the electrode. Then

u = E_F − E_x + (ħ²k_t²/2)(1/m_t − 1/m_e).

If m_t = m_e, the last term vanishes and T depends on E_x alone. The prefactor then contains m_e/m_ox. Under this assumption the ratio you were told is correct.

If instead the oxide has one isotropic mass, m_t = m_ox, and k_t is conserved, the ratio is 1. With the unit prefactor in T, the electrode mass has then left the deep-sea result; matching at the interface, treated below, brings back a weak dependence.

Q: Can you give a physical reason for the difference?

A: Count the transverse states that can contribute. Those with s < d fill a disc of radius k_t = √(2m_t d)/ħ, which holds m_t d/(πħ²) states per unit area, including spin. The numerator measures the size of this disc. The denominator m_ox comes from d², since a larger tunnelling mass makes transmission more selective in energy. In an isotropic light-mass oxide, a given k_t costs more energy than it did in the heavier electrode, so the disc is smaller.

Neither case is guaranteed for a real amorphous oxide. It lacks translational symmetry along the interface, so conservation of k_t is itself an approximation.

Q: How good is the linear expansion? You have thrown away part of an exponent.

A: The function (φ+u)^(3/2) is convex and lies above its tangent. Dropping the higher terms therefore makes T too large, and the formula is an upper bound on the WKB integral of this model. The first correction follows from expanding exp[−u²/(4φd)]:

∫₀^∞ u e^(−u/d) [1 − u²/(4φd)] du = d² − 6d⁴/(4φd) = d²[1 − 3d/(2φ)].

The same correction holds for any m_t, because h and s enter through their sum.

Q: I also doubt the infinite sea. What if the electrode is a lightly filled band?

A: Then the limits matter. The depth obeys 0 < h < E_F. The condition k_x² > 0 requires ħ²k_t²/(2m_e) < E_F − h, or s < r(E_F − h) with r = m_e/m_t. Put a = E_F/d and y = h/d. The integral over s gives d[1 − e^(−r(a−y))], so J is multiplied by

D = ∫₀^a e^(−y)[1 − e^(−r(a−y))] dy
= 1 − e^(−a) − e^(−ra) ∫₀^a e^((r−1)y) dy
= 1 − e^(−a) − (e^(−a) − e^(−ra))/(r−1).

For r → 1 the last fraction tends to a e^(−a), and D = 1 − (1+a)e^(−a). The deep-sea result needs both a ≫ 1 and ra ≫ 1; the second condition is the stricter one when m_e < m_t.

In the opposite limit, a ≪ 1 and ra ≪ 1, the factor e^(−y) is nearly 1 and the bracket is nearly r(a−y), so D → ∫₀^a r(a−y) dy = ra²/2 and

J → q m_e E_F²/(4π²ħ³) · exp(−B/F).

Now the whole sea emits. The factor F² has gone, and the electrode mass appears whatever m_t is, because it fixes how many electrons the sea supplies. This limit still uses the unit prefactor, which is poor for such slow electrons; the powers of m_e and E_F are corrected below. It also takes the electrode band as flat up to the interface. In a real lightly filled electrode a strong field draws electrons to the surface, where the sea becomes deeper and quantised, so this is a limit of the model and not a description of such a device.

For a test sea of E_F = 0.15 eV, with the barrier, masses and field of the example below, D is 0.639 for m_t = m_e and 0.813 for m_t = m_ox. Direct integration over the Fermi sphere, divided by the deep-sea formula, gives 0.633 and 0.800. The small differences are of the order d/φ that the linear expansion neglects.

Q: Let me see a device case.

A: Take an aluminium gate on the 40 nm SiO₂ of a p-type silicon-carbide MOS capacitor, with the gate negative so that it injects electrons. The semiconductor surface is then in accumulation. The oxide voltage is smaller than the gate voltage by the work-function offset, roughly 2.7 V for aluminium on p-type 4H-SiC, apart from any shift due to fixed charge. At a gate voltage of 32 V, taking F as gate voltage over thickness would overstate the field by about 9 % and the current by a factor of about 20, so F below means the true oxide field. Rough typical values are φ = 3.2 eV, m_ox = 0.4 m₀, m_e = m₀ and E_F = 11 eV, where m₀ is the free-electron mass. Let F = 8 MV/cm.

The formula gives B = 247.3 MV/cm, so B/F = 30.91 and exp(−B/F) = 3.755×10⁻¹⁴. From the definitions, B/F = βφ^(3/2) = 2φ/(3d), hence

d = 2 × 3.2 eV/(3 × 30.91) = 0.069 eV.

Thus d/φ = 0.022 and E_F/d is about 160: the barrier is high and the sea is deep. Electrons emerge after φ/(qF) = 3.2/0.8 = 4 nm, well inside the oxide.

For m_t = m_e, the factor multiplying F² exp(−B/F) is 1.204×10⁻⁶ A/V². Therefore

J = 1.204×10⁻⁶ × (8×10⁶)² × 3.755×10⁻¹⁴ = 2.9×10⁻⁶ A/cm².

For m_t = m_ox it is 2.5 times smaller, 1.2×10⁻⁶ A/cm².

Q: Does the full integral agree, or only your expansion of it?

A: Summing over the Fermi sphere, with the action integrated numerically, gives 2.806×10⁻⁶ A/cm² for m_t = m_e. This is 0.970 of the formula, while 1 − 3d/(2φ) is 0.968. For m_t = m_ox the sum gives 1.123×10⁻⁶ A/cm², and the ratio of the two sums is 2.500, equal to m_e/m_ox. Halving m_e at fixed m_t = m_ox leaves this WKB sum unchanged to the five decimals printed, as the deep-sea argument with unit prefactor requires.

Q: Is a factor of 2.5 worth arguing about when the exponential is so steep?

A: It depends on the use. At fixed mass and field, d(ln J)/d(ln φ) = −(1 + 3B/(2F)), about −47. A factor of 2.5 has ln 2.5 = 0.92, so it can be imitated by changing φ by 0.92/47, or 2 %, which is about 0.06 eV. The choice therefore hardly affects a barrier height inferred from the current when the mass is known. It matters more if one plots ln(J/F²) against 1/F and uses both slope and intercept to separate φ from m_ox: the slope gives √m_ox φ^(3/2), but the intercept contains m_t/(m_ox φ). Choosing the right ratio does not by itself make that separation reliable: the image force, treated below, changes the intercept by more than a factor of 2.5 and hardly changes the slope, so the simple formula can return a badly wrong φ and m_ox.

The current is also very sensitive to the field: d(ln J)/d(ln F) = 2 + B/F, about 33. With the other parameters held fixed and m_t = m_e, J rises from 5.5×10⁻¹¹ A/cm² at 6 MV/cm to 2.2×10⁻³ A/cm² at 10 MV/cm.

Q: You promised to return to the unit prefactor of T.

A: It ignores reflection and matching at the sharp interface. Let the incident and reflected amplitudes be a₊ and a₋, and let the oxide wave at x = 0 be ψ₀, decaying at rate κ₀. Continuity of ψ and of ψ′ divided by mass gives

a₊ + a₋ = ψ₀, i v_e(a₊ − a₋) = −v_o ψ₀,

with v_e = ħk_x/m_e and v_o = ħκ₀/m_ox. Hence a₊ = (ψ₀/2)(1 + i v_o/v_e). WKB carries |ψ₀|² to an outgoing flux v_o|ψ₀|² exp(−2∫κ dx). Dividing by the incident flux v_e|a₊|² shows that the exponential must be multiplied by

P = 4v_e v_o/(v_e² + v_o²).

P cannot exceed 2. At the Fermi level with k_t = 0, v_e² : v_o² = E_F/m_e : φ/m_ox = 11 : 8, and P = 4√88/19 = 1.97. The exact Airy-function solution for this triangular barrier gives 1.975 times the bare exponential.

Since v_e contains m_e, the electrode mass returns through P. Halving m_e at fixed E_F lowers P from 1.97 to 1.77, a change of about 10 %, even when m_t = m_ox. In a very shallow sea v_e is small and P ≈ 4v_e/v_o, so the limit found earlier becomes proportional to m_e^(1/2) E_F^(5/2) instead of m_e E_F². The upper bound stated earlier therefore applies to the WKB integral, not to the exact current.

Q: Power devices run hot. What does zero temperature cost?

A: Let ε = E − E_F and c = k_B T_a/d, with T_a the absolute temperature. To leading order in d/φ, the integral over depth, which was d, becomes

∫ e^(ε/d)/(1 + e^(ε/(k_B T_a))) dε = k_B T_a ∫ e^(cz)/(1 + e^z) dz,

over the whole line. Call the z-integral I. Moving its path up by 2πi multiplies it by e^(2πic), and the pole enclosed at z = iπ has residue −e^(iπc). So

I(1 − e^(2πic)) = −2πi e^(iπc), which gives I = π/sin(πc).

Dividing by the cold value d, the current at fixed φ and m_ox is multiplied by πc/sin(πc), for c < 1. Any change of the barrier height with temperature comes on top of this and is left out. At 450 K, k_B T_a = 0.0388 eV, c = 0.56 and the factor is 1.80; integration with the full WKB exponent gives 1.81. As c approaches 1, emission spreads far above the Fermi level and the linear expansion fails.

Q: Are there larger omissions?

A: Yes, two in the barrier itself. An electron at distance x from the metal is attracted by its image, a distance 2x away, with force q²/(16πεx²). This adds −C/x to the barrier, where C = q²/(16πε). The sum −qFx − C/x peaks at x = √(C/(qF)), so the top is lowered by 2√(qFC). With a relative optical permittivity of 2.1 this is 0.74 eV, and integrating the action through the rounded barrier raises the transmission at the Fermi level by a factor of about 12. This number is sensitive to the model, because the inner turning point lies only about 0.05 nm from the metal: it falls to about 9 for a permittivity of 2.5, to about 4 for 3.9, and to about 5 if the image plane is moved 0.1 nm into the metal.

The second is the parabolic dispersion deep in the oxide gap. A two-band estimate replaces the local barrier w by w(1 − w/E_g) in κ². With E_g = 9 eV and the same band-edge mass, the transmission rises by a factor of about 35. The size depends strongly on that mass: with a band-edge mass of 0.5 m₀ the two-band transmission is only about 1.4 times the parabolic result for 0.4 m₀.

These factors should not simply be multiplied into J. They act on the same action integral, and if φ and m_ox were obtained by fitting the simple formula to measured currents, the fit has already absorbed part of them.

Q: So how close is this to a real gate oxide?

A: The field is a stress condition, at 0.8 of a rough breakdown field of 10 MV/cm, not a normal operating point. The silicon carbide does not enter this current, because the gate injects. Hole injection from the semiconductor, and electron–hole pairs created in the oxide by energetic electrons, are left out. Hole injection need not be small: the hole barrier at p-type 4H-SiC is roughly 2.9 to 3.0 eV, and the same formula with mass ratio 1 and hole masses of 0.4 to 0.58 m₀ gives anything from about 0.03 to about 80 times the gate electron current, so the measured current of such a capacitor may not be the one computed here. If the silicon carbide is n-type, it injects instead under positive gate bias, through a barrier of a different height and from a quantised accumulation layer, to which the Fermi-sphere count does not apply.

Real oxides also trap charge. A sheet of N electrons per unit area at mid-oxide makes the anode-side field exceed the cathode-side field by qN/ε. At fixed oxide voltage their average stays F, so the cathode field becomes F − qN/(2ε). For N = 10¹² cm⁻² and relative permittivity 3.9, the drop is 0.23 MV/cm and the current falls to 0.375 of its initial value. A slow decline under constant voltage can therefore come from trapping with no change in φ or in either mass.

Of the corrections to the gate electron current sized here, the image force and the oxide dispersion can move the number most: each by more than a factor of ten for the permittivity and band-edge mass chosen above, and by much less for other plausible choices. The absolute current from the rough parameters is thus uncertain by orders of magnitude, whichever mass ratio is chosen. The numerical output below gives the inputs and the separate factors.

Computed values

```
barrier phi = 3.20 eV
oxide mass m_ox = 0.40 m0, electrode mass m_e = 1.00 m0
Fermi sea depth E_F = 11.0 eV
oxide field F = 8.0 MV/cm, thickness = 40 nm
oxide voltage = 32.0 V
rough breakdown field = 10 MV/cm
F / breakdown field = 0.80
tunnelling distance phi/(qF) = 4.00 nm
slope field B = 247.3 MV/cm
exponent B/F = 30.913
WKB transmission at Fermi level = 3.755e-14
energy width d = 0.0690 eV, d/phi = 0.0216
A with ratio m_e/m_ox = 1.2042e-06 A/V^2
A with ratio 1 = 4.8170e-07 A/V^2
J formula, m_t = m_e: 2.894e-06 A/cm^2
J sphere integral, m_t = m_e: 2.806e-06 A/cm^2
J formula, m_t = m_ox: 1.158e-06 A/cm^2
J sphere integral, m_t = m_ox: 1.123e-06 A/cm^2
integral/formula, m_t = m_e: 0.9697
first correction 1-3d/(2phi) = 0.9677
ratio of the two integrals = 2.5000
J(m_e=0.5)/J(m_e=1), m_t = m_ox: 1.00000
mean E_F-E of emitted electrons, m_t = m_e: 0.0670 eV
J formula, m_t = m_e, at 6 MV/cm: 5.451e-11 A/cm^2
J formula, m_t = m_e, at 8 MV/cm: 2.894e-06 A/cm^2
J formula, m_t = m_e, at 10 MV/cm: 2.190e-03 A/cm^2
shallow test sea E_F = 0.15 eV
shallow-sea factor, m_t = m_e: integral 0.6333, formula 0.6389
shallow-sea factor, m_t = m_ox: integral 0.8002, formula 0.8133
interface factor: exact 1.9750, formula 1.9749
thermal factor at 300 K: integral 1.2821, formula 1.2745
thermal factor at 450 K: integral 1.8114, formula 1.7992
k_B T at 450 K = 0.0388 eV
optical relative permittivity = 2.1
image-force barrier lowering = 0.741 eV
image-force factor on transmission = 12.40
oxide gap in two-band estimate = 9.0 eV
two-band factor on transmission = 34.55
trapped sheet at mid-oxide = 1.0e+12 cm^-2
static relative permittivity = 3.9
cathode field drop from trapping = 0.232 MV/cm
trapped-charge factor on current = 0.375
```
